# Langmuir Coverage Front in a Flat Channel: Diffusion Model and Ballistic Correction: test program

```python
# RESULT UNDER TEST: for irreversible Langmuir adsorption in a long flat channel,
#   H*|d theta/dx| at theta = 1/2  =  sqrt(3*(2 ln 2 - 1))/4 * sqrt(s0),
# within the diffusion model with the closure D = 2*H*v/3 and small s0.
# The program also measures how far true ballistic flights depart from it.
# H: channel height, theta: coverage, s0: sticking probability on a bare wall,
# v: mean molecular speed, D: diffusivity, n: gas density, N0: sites per wall area,
# y = -ln(1-theta): local dose, Y: dose at the entrance, w = 2H/sqrt(3 s0).
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.interpolate import CubicSpline
from scipy.linalg import solve_banded, toeplitz
from scipy.special import ndtr

# ---------- example parameters (chosen for illustration), SI units ----------
height = 500e-9
temperature = 573.0
molar_mass = 0.072
torr = const.torr
pressure = 0.1 * torr
carrier_pressure = 1.0 * torr
pulse = 0.1
sticking = 0.01
sites = 4e18
kT = const.k * temperature
mass = molar_mass / const.N_A
speed = np.sqrt(8 * kT / (np.pi * mass))
density = pressure / kT
diffusivity = 2 * height * speed / 3

# ---------- derived formulas ----------
coefficient = np.sqrt(3 * (2 * np.log(2) - 1)) / 4


def front_length(s0):
    return 2 * height / np.sqrt(3 * s0)


def entrance_dose(s0):
    return s0 * speed * density * pulse / (4 * sites)


def root_factor(y):
    return np.sqrt(2 * (y + np.expm1(-y)))


def distance(y_low, y_high, s0):
    value = quad(lambda y: 1 / root_factor(y), y_low, y_high, limit=200)[0]
    return front_length(s0) * value


# ---------- time-dependent gas and wall equations ----------
x_grid = np.arange(801) * height / 4


def simulate(s0, shape, recombination=0.0, fractions=(1.0,), steps=4000):
    """Coverage profiles at given fractions of the pulse; shape(t/pulse) scales n."""
    dt = pulse / steps
    dx = x_grid[1] - x_grid[0]
    hop = diffusivity / dx**2
    bands = np.zeros((3, x_grid.size))
    bands[0, 2:] = -hop
    bands[2, :-1] = -hop
    bands[2, -2] = -2 * hop
    gas = np.zeros(x_grid.size)
    dose = np.zeros(x_grid.size)
    rate = s0 * speed / (4 * sites)
    wanted = [round(f * steps) for f in fractions]
    saved = []
    for step in range(1, steps + 1):
        bare = np.exp(-(dose + 0.5 * dt * rate * gas))
        loss = speed / (2 * height) * (s0 * bare + recombination * (1 - bare))
        bands[1] = 2 * hop + loss + 1 / dt
        bands[1, 0] = 1.0
        rhs = gas / dt
        rhs[0] = density * shape((step - 0.5) / steps)
        gas = solve_banded((1, 1), bands, rhs)
        dose = dose + dt * rate * gas
        if step in wanted:
            saved.append(1 - np.exp(-dose))
    return saved


def level_depth(x, theta, level):
    return CubicSpline(x, theta).solve(level, extrapolate=False)[0]


def half_front(x, theta):
    depth = level_depth(x, theta, 0.5)
    return depth, abs(CubicSpline(x, theta)(depth, 1))


def steady(fraction):
    return 1.0


def ramp(fraction):
    return 2 * fraction


times = (0.25, 0.5, 0.98, 1.0)
profiles = simulate(sticking, steady, fractions=times)
fronts = [half_front(x_grid, p) for p in profiles]
sim_coeffs = [f[1] * height / np.sqrt(sticking) for f in fronts]
for value in sim_coeffs:
    assert abs(value / coefficient - 1) < 5e-3

Y_end = entrance_dose(sticking)
half_depth = distance(np.log(2), Y_end, sticking)
assert abs(fronts[-1][0] / half_depth - 1) < 5e-3
width_formula = distance(-np.log(0.9), np.log(10), sticking)
width_sim = (level_depth(x_grid, profiles[-1], 0.1)
             - level_depth(x_grid, profiles[-1], 0.9))
assert abs(width_sim / width_formula - 1) < 5e-3


def front_speed(fraction):
    return (front_length(sticking) * Y_end / pulse
            / root_factor(fraction * Y_end))


speed_sim = (fronts[3][0] - fronts[2][0]) / (0.02 * pulse)
assert abs(speed_sim / front_speed(0.99) - 1) < 0.02

# the final profile must not depend on the pressure history at equal dose
ramp_profile = simulate(sticking, ramp)[0]
history_change = np.max(np.abs(ramp_profile - profiles[-1]))
assert history_change < 3e-3

# square-root law in the sticking probability
scaling = {}
for s0 in (0.0025, 0.04):
    theta = simulate(s0, steady)[0]
    scaling[s0] = half_front(x_grid, theta)[1] * height / np.sqrt(s0)
    assert abs(scaling[s0] / coefficient - 1) < 1e-2

# ---------- diffuse flights: chord lengths and diffusivity ----------
nodes, weights = np.polynomial.legendre.leggauss(60)
angle = nodes * np.pi / 2
A, B = np.meshgrid(angle, angle, indexing="ij")
area = np.outer(weights, weights) * (np.pi / 2)**2
normal = np.cos(A) * np.cos(B)
cosine_law = area * np.cos(A) * normal / np.pi
assert abs(cosine_law.sum() - 1) < 1e-10
plate_chord = np.sum(cosine_law / normal)
tube_flight = normal / np.cos(A)**2
tube_chord = np.sum(cosine_law * tube_flight)
tube_square = np.sum(cosine_law * (tube_flight * np.sin(A))**2)
tube_factor = tube_square / (2 * tube_chord)
assert abs(plate_chord - 2) < 1e-8
assert abs(tube_factor - 1 / 3) < 1e-8


def plate_cdf(z):
    """Probability that one flight between plates (H = 1) advances less than z."""
    return 0.5 * (1 + z / np.sqrt(1 + z * z))


rng = np.random.default_rng(7)
cos_polar = np.sqrt(1 - rng.random(1000000))
azimuth = 2 * np.pi * rng.random(1000000)
advance = np.sqrt(1 - cos_polar**2) / cos_polar * np.cos(azimuth)
for z in (-2.0, 0.5, 3.0):
    assert abs(np.mean(advance < z) - plate_cdf(z)) < 0.003


def mean_square(limit):
    return 2 * quad(lambda z: z * z / (2 * (1 + z * z)**1.5), 0, limit,
                    limit=300)[0]


square_10, square_100, square_1000 = [mean_square(q) for q in (10, 100, 1000)]
# logarithmic divergence: each decade of range adds ln(10)
assert abs((square_1000 - square_100) / np.log(10) - 1) < 1e-3


# ---------- ballistic front from a nonlocal flight balance, H = 1 ----------
def flight_profile(s0, cdf, dose):
    """Time-integrated balance: y = K[y - s0*theta] + supply from the opening."""
    w = 2 / np.sqrt(3 * s0)
    dx = min(0.5, w / 40)
    count = int(20 * w / dx)
    x = (np.arange(count) + 0.5) * dx
    lag = np.arange(count) * dx
    kernel = toeplitz(cdf(lag + dx / 2) - cdf(lag - dx / 2))
    supply = dose * cdf(-x)
    y = np.zeros(count)
    change = np.inf
    for _ in range(100):
        residual = y - kernel @ (y + s0 * np.expm1(-y)) - supply
        jacobian = -kernel * (1 - s0 * np.exp(-y))
        jacobian[np.diag_indices(count)] += 1
        update = np.linalg.solve(jacobian, -residual)
        y = y + update
        change = np.max(np.abs(update))
        if change < 1e-8:
            break
    assert change < 1e-8
    return x, -np.expm1(-y)


def flight_front(s0, cdf, dose):
    depth, slope = half_front(*flight_profile(s0, cdf, dose))
    return depth, slope / np.sqrt(s0)


def gauss_cdf(z):
    """Gaussian flights whose variance 8/3 reproduces D = 2*H*v/3."""
    return ndtr(z / np.sqrt(8 / 3))


control = flight_front(sticking, gauss_cdf, Y_end)[1]
assert abs(control / coefficient - 1) < 0.02
scan_dose = 20.0
ballistic = {s0: flight_front(s0, plate_cdf, scan_dose)[1]
             for s0 in (0.1, 0.01, 0.001)}
assert ballistic[0.1] > ballistic[0.01] > ballistic[0.001]
ball_depth, ball_coeff = flight_front(sticking, plate_cdf, Y_end)
# long flights flatten the front, and more so as the dose grows
assert ball_coeff < coefficient
assert ball_coeff < ballistic[0.01]
apparent_sticking = sticking * (ball_coeff / coefficient)**2


# ---------- individual molecules between plates, H = 1 ----------
def random_flights(s0, dose, per_wall=500, batch=20):
    """Coverage in cells of length H; per_wall sites per cell on each wall."""
    length = int(20 * 2 / np.sqrt(3 * s0))
    hits = np.zeros(length)
    x = np.empty(0)
    for _ in range(round(dose * per_wall / s0 / batch)):
        u = rng.random(x.size)
        move = np.sqrt(u / (1 - u)) * np.cos(2 * np.pi * rng.random(x.size))
        u = rng.random(batch)
        side = np.abs(np.cos(2 * np.pi * rng.random(batch)))
        entry = rng.random(batch) * np.sqrt(u / (1 - u)) / side
        x = np.concatenate((x + move, entry))
        x = x[(x >= 0) & (x < length)]
        cell = x.astype(int)
        hits += np.bincount(cell, minlength=length)
        chance = s0 * np.exp(-s0 * hits[cell] / (2 * per_wall))
        x = x[rng.random(x.size) > chance]
    return np.arange(length) + 0.5, -np.expm1(-s0 * hits / (2 * per_wall))


molecule_s0 = 0.03
x_mol, theta_mol = random_flights(molecule_s0, scan_dose)
theta_bal = np.interp(x_mol, *flight_profile(molecule_s0, plate_cdf, scan_dose))
window = (theta_bal > 0.25) & (theta_bal < 0.75)


def line_front(theta):
    """Depth and slope from a straight line through the middle of the front."""
    gradient, offset = np.polyfit(x_mol[window], theta[window], 1)
    return (0.5 - offset) / gradient, -gradient / np.sqrt(molecule_s0)


mol_depth, mol_slope = line_front(theta_mol)
bal_depth, bal_slope = line_front(theta_bal)
# margins allow for sampling noise and the small gas inventory
assert abs(mol_depth / bal_depth - 1) < 0.05
assert abs(mol_slope / bal_slope - 1) < 0.10

# ---------- other neglected effects, for the example's numbers ----------
storage = density * height / (2 * sites)
diameter = 0.5e-9
carrier_mass = 0.028 / const.N_A
reduced = mass * carrier_mass / (mass + carrier_mass)
carrier_density = carrier_pressure / kT
gas_D = (3 / (8 * carrier_density * diameter**2)
         * np.sqrt(kT / (2 * np.pi * reduced)))
free_path = 1 / (carrier_density * np.pi * diameter**2
                 * np.sqrt(1 + mass / carrier_mass))
collision_change = np.sqrt(1 + diffusivity / gas_D) - 1
cycles, growth = 100, 0.1e-9
narrowing = 2 * cycles * growth / height
cycle_time, attempt = 5.0, 1e13
barrier = kT / const.e * np.log(attempt * cycle_time / 0.01)
recomb = 4 / 3 * (height / half_depth)**2
recomb_profile = simulate(sticking, steady, recombination=recomb)[0]
recomb_depth, recomb_slope = half_front(x_grid, recomb_profile)
assert recomb_depth < fronts[-1][0]
slope = coefficient * np.sqrt(sticking) / height

# ---------- printed numbers ----------
um = 1e6
print(f"channel height: {height*1e9:.0f} nm; temperature: {temperature:.0f} K")
print(f"precursor pressure: {pressure/torr:.2f} Torr; pulse: {pulse:.2f} s")
print(f"molar mass: {molar_mass*1e3:.0f} g/mol; sites: {sites*1e-18:.1f} per nm2")
print(f"sticking probability s0: {sticking:.3f}")
print(f"mean speed: {speed:.1f} m/s; gas density: {density:.3e} per m3")
print(f"closure diffusivity 2Hv/3: {diffusivity*1e4:.3f} cm2/s")
print(f"front length w: {front_length(sticking)*um:.3f} um")
print(f"entrance dose Y at pulse end: {Y_end:.2f} (no unit)")
print(f"w*slope at half coverage: {np.sqrt(2*np.log(2)-1)/2:.5f}")
print(f"coefficient H*slope/sqrt(s0), formula: {coefficient:.5f}")
print(f"inverse square of coefficient: {1/coefficient**2:.3f}")
for f, value in zip(times, sim_coeffs):
    print(f"  simulated coefficient at {f:.2f} of pulse: {value:.5f}")
for s0, value in scaling.items():
    print(f"  simulated coefficient for s0={s0}: {value:.5f}")
print(f"H*slope, example: {slope*height:.5f}; slope: {slope/um:.5f} per um")
print(f"half-coverage depth, formula: {half_depth*um:.2f} um")
print(f"half-coverage depth, simulated: {fronts[-1][0]*um:.2f} um")
print(f"half-coverage depth / H, formula: {half_depth/height:.1f}")
print(f"10-90 % front width, formula: {width_formula*um:.2f} um")
print(f"10-90 % front width, simulated: {width_sim*um:.2f} um")
print(f"front speed at 0.99 pulse, formula: {front_speed(0.99)*um:.1f} um/s")
print(f"front speed at 0.99 pulse, simulated: {speed_sim*um:.1f} um/s")
print(f"largest coverage change, ramped pressure: {history_change:.1e}")
print(f"mean chord between plates / H: {plate_chord:.4f}")
print(f"long cylinder D/(diameter*v): {tube_factor:.5f}")
print(f"mean square flight / H2, range 10 H: {square_10:.3f}")
print(f"mean square flight / H2, range 100 H: {square_100:.3f}")
print(f"mean square flight / H2, range 1000 H: {square_1000:.3f}")
print(f"coefficient, Gaussian-flight control: {control:.4f}")
for s0, value in ballistic.items():
    print(f"  ballistic coefficient, s0={s0}, dose {scan_dose:.0f}: {value:.4f}")
print(f"ballistic coefficient, example dose: {ball_coeff:.4f}")
print(f"ballistic / formula coefficient: {ball_coeff/coefficient:.3f}")
print(f"ballistic half-coverage depth: {ball_depth*height*um:.2f} um")
print(f"s0 read from ballistic slope by the formula: {apparent_sticking:.5f}")
print(f"molecule test, s0={molecule_s0}, dose {scan_dose:.0f}, line fit to front:")
print(f"  depth/H: molecules {mol_depth:.2f}, flight balance {bal_depth:.2f}")
print(f"  coefficient: molecules {mol_slope:.4f}, balance {bal_slope:.4f}")
print(f"gas storage ratio n0*H/(2*N0): {storage:.2e}")
print(f"carrier pressure: {carrier_pressure/torr:.1f} Torr; "
      f"collision diameter: {diameter*1e9:.1f} nm")
print(f"mean free path in carrier gas: {free_path*um:.1f} um")
print(f"slope rise from gas collisions, diffusion model only: {100*collision_change:.2f} %")
print(f"film growth: {growth*1e9:.1f} nm/cycle; cycles: {cycles}")
print(f"channel narrowing: {100*narrowing:.1f} %; "
      f"front shift: {narrowing*half_depth*um:.2f} um")
print(f"cycle time: {cycle_time:.1f} s; attempt rate: {attempt:.0e} per s")
print(f"desorption barrier for 1 % loss per cycle: {barrier:.2f} eV")
print(f"recombination probability (4/3)(H/depth)^2: {recomb:.2e}")
print(f"half-coverage depth with it: {recomb_depth*um:.2f} um")
print(f"coefficient with it: {recomb_slope*height/np.sqrt(sticking):.4f}")
print("all assertions hold")
```

It prints:

```
channel height: 500 nm; temperature: 573 K
precursor pressure: 0.10 Torr; pulse: 0.10 s
molar mass: 72 g/mol; sites: 4.0 per nm2
sticking probability s0: 0.010
mean speed: 410.5 m/s; gas density: 1.685e+21 per m3
closure diffusivity 2Hv/3: 1.368 cm2/s
front length w: 5.774 um
entrance dose Y at pulse end: 43.24 (no unit)
w*slope at half coverage: 0.31076
coefficient H*slope/sqrt(s0), formula: 0.26913
inverse square of coefficient: 13.806
  simulated coefficient at 0.25 of pulse: 0.26913
  simulated coefficient at 0.50 of pulse: 0.26913
  simulated coefficient at 0.98 of pulse: 0.26913
  simulated coefficient at 1.00 of pulse: 0.26913
  simulated coefficient for s0=0.0025: 0.26900
  simulated coefficient for s0=0.04: 0.26912
H*slope, example: 0.02691; slope: 0.05383 per um
half-coverage depth, formula: 52.13 um
half-coverage depth, simulated: 52.13 um
half-coverage depth / H, formula: 104.3
10-90 % front width, formula: 19.90 um
10-90 % front width, simulated: 19.90 um
front speed at 0.99 pulse, formula: 273.0 um/s
front speed at 0.99 pulse, simulated: 273.0 um/s
largest coverage change, ramped pressure: 5.4e-05
mean chord between plates / H: 2.0000
long cylinder D/(diameter*v): 0.33333
mean square flight / H2, range 10 H: 2.003
mean square flight / H2, range 100 H: 4.298
mean square flight / H2, range 1000 H: 6.601
coefficient, Gaussian-flight control: 0.2690
  ballistic coefficient, s0=0.1, dose 20: 0.2059
  ballistic coefficient, s0=0.01, dose 20: 0.1829
  ballistic coefficient, s0=0.001, dose 20: 0.1665
ballistic coefficient, example dose: 0.1710
ballistic / formula coefficient: 0.635
ballistic half-coverage depth: 66.57 um
s0 read from ballistic slope by the formula: 0.00404
molecule test, s0=0.03, dose 20, line fit to front:
  depth/H: molecules 44.43, flight balance 44.93
  coefficient: molecules 0.1754, balance 0.1780
gas storage ratio n0*H/(2*N0): 1.05e-04
carrier pressure: 1.0 Torr; collision diameter: 0.5 nm
mean free path in carrier gas: 40.0 um
slope rise from gas collisions, diffusion model only: 0.40 %
film growth: 0.1 nm/cycle; cycles: 100
channel narrowing: 4.0 %; front shift: 2.09 um
cycle time: 5.0 s; attempt rate: 1e+13 per s
desorption barrier for 1 % loss per cycle: 1.78 eV
recombination probability (4/3)(H/depth)^2: 1.23e-04
half-coverage depth with it: 50.05 um
coefficient with it: 0.2695
all assertions hold
```
